**Picture-change error of $\langle r^k\rangle$ for the hydrogenic Dirac 1s state under exact decoupling**

For a point nucleus of charge $Z$, with $\zeta=Z\alpha$, $\psi_S=X\psi_L$ on the positive-energy branch, $R=(1+X^\dagger X)^{-1/2}$ and $\phi=R^{-1}\psi_L$, the relative error $\delta_k=\langle\phi|r^k|\phi\rangle/\langle\psi|r^k|\psi\rangle-1$ equals $-k\zeta^2/[2(k+2)]$ at leading order for $k>-2$, with a scheme-dependent remainder $b_k\zeta^{k+4}$ for $-2<k<0$, while $\delta_{-2}\approx\zeta^2\ln(1/\zeta)$. The program asserts the identity $\sigma\!\cdot\! p\,O\,\sigma\!\cdot\! p-\frac12\{p^2,O\}=\frac12\nabla^2O+\sigma\!\cdot\!(\nabla O\times p)$ symbolically and the leading coefficient by quadrature. It decouples the Dirac matrix in a kinetically balanced Gaussian basis, in the X2C scheme and in a two-step scheme with the free-particle transformation first, and asserts block-diagonality of the X2C transform and agreement of the 1s energy and the transformed expectation values with the Dirac closed forms. It further asserts the leading coefficients in both schemes, a bound $3\zeta^4$ on the remainder for $k=1,2$ at $\zeta=0.02,0.04,0.08$, the digamma form of the relativistic shift, $b_{-1}$ and $b_{-3/2}$ from momentum integrals against the matrix results, the logarithmic coefficient at $k=-2$, the finite-difference $-dE/dZ=Z/\sqrt{1-\zeta^2}$, and stability against a second basis. The output gives $b_{-1}=-0.964$ (X2C) and $-0.522$ (two-step), and $\delta_{-1}=0.0012$, $0.024$, $0.046$ in X2C for N$^{6+}$, Br$^{34+}$, Sn$^{49+}$, below the leading law and with effective exponents $1.87$ and $1.84$ in $Z$. For Sn$^{49+}$ the error in the first-order 1s shift is $2.497$ hartree ($67.9$ eV) for a $+1/r$ potential and $7.57\times10^{-5}$ hartree ($2.06$ meV) for a uniform electron density of $1$ bohr$^{-3}$.

## Program and output

```python
# Picture-change error for the hydrogenic Dirac 1s state (point nucleus, Hartree units).
# psi=(psiL,psiS); exact decoupling psiS=X psiL, R=(1+X^T X)^(-1/2), phi=R^(-1) psiL.
# delta_k = <phi|r^k|phi>/<psi|r^k|psi> - 1, zeta = Z*alpha, gamma = sqrt(1-zeta^2).
# Claims: delta_k = -k/(2(k+2)) zeta^2 + remainder for k>-2; remainder O(zeta^4) for k>0,
#   b_k zeta^(k+4) for -2<k<0 with scheme-dependent b_k (X2C, or two-step = free-particle
#   transformation first); delta_(-2) = zeta^2 ln(1/zeta) + O(zeta^2);
#   true relativistic shift of <r^k>, relative to the nonrelativistic value and at leading
#   order, is -zeta^2 [digamma(3+k)-digamma(3)].
# Matrices use scaled units Z=1, c=1/zeta; lengths scale as 1/Z, energies as Z^2.
import numpy as np
import sympy as sp
import mpmath as mp
from math import gamma as G, sqrt, log, pi
from scipy.special import digamma
from scipy.constants import alpha, physical_constants

EV = physical_constants["Hartree energy in eV"][0]
KS = [-2, -1.5, -1, 1, 2]
LD = np.longdouble
c2 = lambda k: -k / (2.0 * (k + 2))

# ---- symbolic: s.p O s.p - {p^2,O}/2 = lap(O)/2 + s.(grad O x p)
xyz = sp.symbols("x y z", real=True)
O = sp.Function("O")(*xyz)
w = sp.Matrix([sp.Function("u")(*xyz), sp.Function("v")(*xyz)])
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]), sp.Matrix([[1, 0], [0, -1]])]
mom = lambda f, i: -sp.I * f.diff(xyz[i])
sdp = lambda f: sum((sig[i] * mom(f, i) for i in range(3)), sp.zeros(2, 1))
psq = lambda f: sum((mom(mom(f, i), i) for i in range(3)), sp.zeros(2, 1))
lhs = sdp(O * sdp(w)) - (psq(O * w) + O * psq(w)) / 2
rhs = sum(O.diff(q, 2) for q in xyz) / 2 * w
for i in range(3):
    j, l = (i + 1) % 3, (i + 2) % 3
    rhs += sig[i] * (O.diff(xyz[j]) * mom(w, l) - O.diff(xyz[l]) * mom(w, j))
assert (lhs - rhs).expand() == sp.zeros(2, 1)

# ---- quadrature of the leading-order error built from the wavefunction exp(-r)
mp.mp.dps = 40
r = sp.symbols("r", positive=True)
f = sp.exp(-r)
kernel = sp.lambdify(r, (-f * (r * f).diff(r, 2) / r - f.diff(r) ** 2) / 4, "mpmath")
for k in (-1.5, -1, 1, 2):
    num = mp.quad(lambda s: s ** (k + 2) * kernel(s), [0, 1, 10, mp.inf])
    den = mp.quad(lambda s: s ** (k + 2) * mp.exp(-2 * s), [0, 1, 10, mp.inf])
    assert abs(num / den - c2(k)) < 1e-9

# ---- predicted non-analytic coefficient b_k
def b_coef(k, scheme):
    def g(t):
        e = mp.sqrt(1 + t * t)
        A = mp.sqrt((e + 1) / (2 * e))
        F = (1 + (1 - A) * (e - 1) / 2) / A if scheme == "x2c" else A * (e + 1) / 2
        return (F - 1 - t * t / 8) * t ** (-k - 5)
    t0 = mp.mpf("1e-4")
    J = mp.quad(g, [t0, 1, 10, 100, mp.inf]) + g(t0) * t0 / (-k)
    Ck = 2 ** (k + 3) * pi ** 1.5 * G((k + 3) / 2) / G(-k / 2)
    return float(8 / pi ** 2 * Ck * 2 ** (k + 1) / G(k + 3) * J)

# ---- kinetically balanced basis: large exp(-a r^2), small sigma.p exp(-a r^2)/(2a)
def orthonormalizer(S):
    n = len(S)
    d = 1 / np.sqrt(np.diag(S))
    S = S * np.outer(d, d)
    L = np.zeros((n, n), LD)
    for j in range(n):
        L[j, j] = np.sqrt(S[j, j] - np.sum(L[j, :j] ** 2))
        L[j + 1:, j] = (S[j + 1:, j] - np.sum(L[j + 1:, :j] * L[j, :j], axis=1)) / L[j, j]
    M = np.zeros((n, n), LD)
    for i in range(n):
        row = -np.sum(L[i, :i, None] * M[:i, :], axis=0)
        row[i] += 1
        M[i] = row / L[i, i]
    return M * d[None, :]

def build(a0, beta, n):
    a = LD(a0) * LD(beta) ** np.arange(n, dtype=LD)
    p = a[:, None] + a[None, :]
    I = lambda m: LD(G((m + 1) / 2)) / (2 * p ** LD((m + 1) / 2))
    A, B = orthonormalizer(I(2)), orthonormalizer(I(4))
    sym = lambda M: 0.5 * (M + M.T).astype(float)
    OL = {k: sym(A @ I(2 + k) @ A.T) for k in KS}
    OS = {k: sym(B @ I(4 + k) @ B.T) for k in KS}
    return n, OL, OS, (A @ (2 * a[:, None] * I(4)) @ B.T).astype(float)

def positive_branch(basis, c, charge):
    n, OL, OS, Pi = basis
    H = np.block([[-charge * OL[-1], c * Pi], [c * Pi.T, -charge * OS[-1] - 2 * c * c * np.eye(n)]])
    e, C = np.linalg.eigh(H)
    assert e[n - 1] < -c * c < e[n]
    return H, C[:, n:]

def decouple(C):
    n = C.shape[1]
    X = np.linalg.solve(C[:n].T, C[n:].T).T
    def isq(M):
        s, V = np.linalg.eigh(np.eye(n) + M)
        return (V / np.sqrt(s)) @ V.T
    R, Rp = isq(X.T @ X), isq(X @ X.T)
    return X, R, np.block([[R, -X.T @ Rp], [X @ R, Rp]])

def solve(basis, zeta, charge=1.0):
    n, OL, OS, _ = basis
    H, C = positive_branch(basis, 1 / zeta, charge)
    X, R, U = decouple(C)
    Hd = U.T @ H @ U
    assert np.abs(Hd[:n, n:]).max() < 1e-11 * np.abs(H).max()
    phi = np.linalg.solve(R, C[:n, 0])
    C2 = decouple(positive_branch(basis, 1 / zeta, 0.0)[1])[2].T @ C
    phi2 = np.linalg.solve(decouple(C2)[1], C2[:n, 0])
    out = {"E": np.linalg.eigvalsh(0.5 * (Hd[:n, :n] + Hd[:n, :n].T))[0]}
    for k in KS:
        true = phi @ (R @ (OL[k] + X.T @ OS[k] @ X) @ R) @ phi
        four = C[:n, 0] @ OL[k] @ C[:n, 0] + C[n:, 0] @ OS[k] @ C[n:, 0]
        raw = phi @ OL[k] @ phi
        out[k] = dict(true=true, four=four, raw=raw, x2c=raw / four - 1,
                      two=phi2 @ OL[k] @ phi2 / four - 1)
    return out

nonrel = lambda k: G(k + 3) / 2 ** (k + 1)
def dirac(k, z):
    g = sqrt(1 - z * z)
    return G(2 * g + 1 + k) / (G(2 * g + 1) * 2 ** k)

basis = build(0.01, 1.7, 62)
print(f"c = 1/alpha = {1/alpha:.6f} a.u.; basis 62 s Gaussians, 0.01*1.7^i (scaled units)")

# ---- asymptotic laws (all dimensionless)
zs = np.array([0.004, 0.008, 0.016])
res = [solve(basis, z) for z in zs]
mid = {z: solve(basis, z) for z in (0.02, 0.04, 0.08)}
for k in (-1, 1, 2):
    shift = -(digamma(3 + k) - digamma(3))
    assert abs((mid[0.04][k]["four"] / nonrel(k) - 1) / 0.04 ** 2 - shift) < 0.01
    for s in ("x2c", "two"):
        # 1/r carries a remainder of order zeta in delta/zeta^2, hence the wider bound
        assert abs(res[0][k][s] / zs[0] ** 2 - c2(k)) < (0.01 if k < 0 else 2e-4)
        if k > 0:
            for z in mid:
                assert abs(mid[z][k][s] / z ** 2 - c2(k)) < 3 * z ** 2
    print(f"k={k:2d}: law {c2(k):+.5f}, delta/zeta^2 at 0.004 {res[0][k]['x2c']/zs[0]**2:+.5f},"
          f" rel. shift coef {shift:+.5f}, ratio {c2(k)/shift:.4f}")
b1 = {}
for s in ("x2c", "two"):
    b1[s] = b_coef(-1, s)
    g = [(q[-1][s] / z ** 2 - 0.5) / z for q, z in zip(res, zs)]
    fit = np.linalg.solve(np.c_[np.ones(3), zs, zs * np.log(zs)], g)[0]
    assert abs(fit - b1[s]) < 0.02
    b32 = b_coef(-1.5, s)
    num = (res[0][-1.5][s] / zs[0] ** 2 - c2(-1.5)) / sqrt(zs[0])
    assert abs(num - b32) < 0.05
    y = [q[-2][s] / z ** 2 for q, z in zip(res, zs)]
    slope = np.linalg.solve(np.c_[np.log(1 / zs), np.ones(3), zs], y)[0]
    assert abs(slope - 1) < 0.03
    print(f"{s}: b(-1) integral {b1[s]:+.4f}, matrix extrapolated {fit:+.4f}")
    print(f"{s}: b(-3/2) integral {b32:+.4f}, matrix at 0.004 {num:+.4f}")
    print(f"{s}: k=-2 coefficient of zeta^2 ln(1/zeta) {slope:.4f}")
assert abs(b1["x2c"] - b1["two"]) > 0.1

# ---- worked example
n_el = 1.0
print(f"smooth potential -(2pi/3) n r^2, n = {n_el:.1f} bohr^-3;"
      f" leading error pi n/(2c^2) = {pi*n_el*alpha**2/2:.4e} Eh")
print(f"leading absolute error of <r^2>: -3/(4c^2) = {-0.75*alpha**2:.4e} bohr^2")
unit = {-1: "1/bohr", 1: "bohr", 2: "bohr^2"}
keep = {}
for name, Z in (("N6+", 7), ("Br34+", 35), ("Sn49+", 50)):
    z = Z * alpha
    gam = sqrt(1 - z * z)
    q = keep[Z] = solve(basis, z)
    assert abs(q["E"] / ((gam - 1) / z ** 2) - 1) < 2e-6
    print(f"{name}: zeta {z:.5f}, zeta^2 {z*z:.5f}, gamma {gam:.5f}, E(1s) {q['E']*Z*Z:.4f} Eh")
    for k in (-1, 1, 2):
        d = q[k]
        assert abs(d["true"] / dirac(k, z) - 1) < 2e-6
        assert d["x2c"] * c2(k) > 0
        sc = float(Z) ** (-k)
        frac = (d["raw"] - d["four"]) / (d["four"] - nonrel(k))
        print(f" k={k:2d} nonrel {nonrel(k)*sc:.6e} Dirac {d['true']*sc:.6e} untransf {d['raw']*sc:.6e} {unit[k]}")
        print(f"      delta x2c {d['x2c']:+.4e} two-step {d['two']:+.4e} law {c2(k)*z*z:+.4e} frac of shift {frac:.3f}")
    e1 = (q[-1]["raw"] - q[-1]["four"]) * Z
    a2 = (q[2]["raw"] - q[2]["four"]) / Z ** 2
    e2 = -2 * pi / 3 * n_el * a2
    print(f" 1/r cubic term b zeta^3 {b1['x2c']*z**3:+.4e}; abs error <r^2> {a2:.4e} bohr^2")
    print(f" shift error, +1/r: {e1:.5f} Eh = {e1*EV:.3f} eV; smooth: {e2:.4e} Eh = {e2*EV*1e3:.3f} meV")
for Za, Zb in ((7, 35), (35, 50)):
    ex = log(keep[Zb][-1]["x2c"] / keep[Za][-1]["x2c"]) / log(Zb / Za)
    print(f"local exponent of delta(1/r), Z={Za} to {Zb}: {ex:.3f}")

# ---- energy derivative with re-decoupling gives the transformed value (Sn)
z, h = 50 * alpha, 2e-3
fd = -(solve(basis, z, 1 + h)["E"] - solve(basis, z, 1 - h)["E"]) / (2 * h)
assert abs(fd * sqrt(1 - z * z) - 1) < 1e-4
assert abs(fd / keep[50][-1]["raw"] - 1) > 1e-2
print(f"Sn49+: -dE/dZ by finite difference {fd*50:.4f} 1/bohr, Z/gamma {50/sqrt(1-z*z):.4f} 1/bohr")

# ---- basis independence (Sn)
alt = solve(build(0.013, 1.85, 54), z)
dev = max(abs(alt[k][s] / keep[50][k][s] - 1) for k in (-1, 1, 2) for s in ("x2c", "two"))
assert dev < 1e-4
print(f"Sn49+: largest relative change of delta in a second basis {dev:.1e}")
print("all tests passed")
```

Output:

```
c = 1/alpha = 137.035999 a.u.; basis 62 s Gaussians, 0.01*1.7^i (scaled units)
k=-1: law +0.50000, delta/zeta^2 at 0.004 +0.49623, rel. shift coef +0.50000, ratio 1.0000
k= 1: law -0.16667, delta/zeta^2 at 0.004 -0.16666, rel. shift coef -0.33333, ratio 0.5000
k= 2: law -0.25000, delta/zeta^2 at 0.004 -0.25000, rel. shift coef -0.58333, ratio 0.4286
x2c: b(-1) integral -0.9642, matrix extrapolated -0.9644
x2c: b(-3/2) integral -1.8490, matrix at 0.004 -1.8397
x2c: k=-2 coefficient of zeta^2 ln(1/zeta) 1.0004
two: b(-1) integral -0.5220, matrix extrapolated -0.5223
two: b(-3/2) integral -1.3886, matrix at 0.004 -1.3878
two: k=-2 coefficient of zeta^2 ln(1/zeta) 1.0010
smooth potential -(2pi/3) n r^2, n = 1.0 bohr^-3; leading error pi n/(2c^2) = 8.3647e-05 Eh
leading absolute error of <r^2>: -3/(4c^2) = -3.9939e-05 bohr^2
N6+: zeta 0.05108, zeta^2 0.00261, gamma 0.99869, E(1s) -24.5160 Eh
 k=-1 nonrel 7.000000e+00 Dirac 7.009150e+00 untransf 7.017545e+00 1/bohr
      delta x2c +1.1976e-03 two-step +1.2395e-03 law +1.3047e-03 frac of shift 0.917
 k= 1 nonrel 2.142857e-01 Dirac 2.140992e-01 untransf 2.140063e-01 bohr
      delta x2c -4.3376e-04 two-step -4.3470e-04 law -4.3489e-04 frac of shift 0.498
 k= 2 nonrel 6.122449e-02 Dirac 6.113127e-02 untransf 6.109142e-02 bohr^2
      delta x2c -6.5191e-04 two-step -6.5247e-04 law -6.5233e-04 frac of shift 0.428
 1/r cubic term b zeta^3 -1.2851e-04; abs error <r^2> -3.9852e-05 bohr^2
 shift error, +1/r: 0.00839 Eh = 0.228 eV; smooth: 8.3466e-05 Eh = 2.271 meV
Br34+: zeta 0.25541, zeta^2 0.06523, gamma 0.96683, E(1s) -622.8285 Eh
 k=-1 nonrel 3.500000e+01 Dirac 3.620065e+01 untransf 3.707510e+01 1/bohr
      delta x2c +2.4156e-02 two-step +2.6685e-02 law +3.2616e-02 frac of shift 0.728
 k= 1 nonrel 4.285714e-02 Dirac 4.190953e-02 untransf 4.147015e-02 bohr
      delta x2c -1.0484e-02 two-step -1.0798e-02 law -1.0872e-02 frac of shift 0.464
 k= 2 nonrel 2.448980e-03 Dirac 2.355116e-03 untransf 2.317154e-03 bohr^2
      delta x2c -1.6119e-02 two-step -1.6398e-02 law -1.6308e-02 frac of shift 0.404
 1/r cubic term b zeta^3 -1.6064e-02; abs error <r^2> -3.7962e-05 bohr^2
 shift error, +1/r: 0.87445 Eh = 23.795 eV; smooth: 7.9508e-05 Eh = 2.164 meV
Sn49+: zeta 0.36487, zeta^2 0.13313, gamma 0.93106, E(1s) -1294.6261 Eh
 k=-1 nonrel 5.000000e+01 Dirac 5.370227e+01 untransf 5.619932e+01 1/bohr
      delta x2c +4.6498e-02 two-step +5.1946e-02 law +6.6564e-02 frac of shift 0.674
 k= 1 nonrel 3.000000e-02 Dirac 2.862119e-02 untransf 2.801960e-02 bohr
      delta x2c -2.1019e-02 two-step -2.2002e-02 law -2.2188e-02 frac of shift 0.436
 k= 2 nonrel 1.200000e-03 Dirac 1.105384e-03 untransf 1.069242e-03 bohr^2
      delta x2c -3.2697e-02 two-step -3.3695e-02 law -3.3282e-02 frac of shift 0.382
 1/r cubic term b zeta^3 -4.6835e-02; abs error <r^2> -3.6143e-05 bohr^2
 shift error, +1/r: 2.49705 Eh = 67.948 eV; smooth: 7.5697e-05 Eh = 2.060 meV
local exponent of delta(1/r), Z=7 to 35: 1.867
local exponent of delta(1/r), Z=35 to 50: 1.836
Sn49+: -dE/dZ by finite difference 53.7023 1/bohr, Z/gamma 53.7023 1/bohr
Sn49+: largest relative change of delta in a second basis 1.8e-09
all tests passed
```
